# Why the Static Remainder Adds Half the Missing Coulomb Hole: a program that tests the result

```python
"""Static remainder for the GW Coulomb hole.
Result under test: empty states left out of the dynamic Coulomb-hole sum
contribute, at large momentum, one half of their static contribution.
a       = empty-state energy minus energy of the state being corrected
W_c     = screened minus bare Coulomb interaction
dynamic = (1/pi) int_0^inf dw a/(a^2+w^2) W_c(i w);  static = W_c(0)/2
Atomic units inside; printed energies in eV. N counts all bands per spin.
Part 1: electron gas (asymptotic laws). Part 2: silicon, local empirical
pseudopotential, full RPA matrices, no plasmon-pole model.
"""
import numpy as np
from scipy.constants import physical_constants as pc

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
pi = np.pi
lattice_A = 5.43                       # rough silicon value
alat = lattice_A / BOHR
volume = alat**3 / 4
n_el = 8
density = n_el / volume
kF = (3 * pi**2 * density) ** (1 / 3)
wp = np.sqrt(4 * pi * density)
t_gas = 0.3 * kF**2


def half_line(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return (1 + t) / (1 - t), 2 * w / (1 - t) ** 2


# ---------------- Part 1: electron gas ----------------
zp, wz = np.polynomial.legendre.leggauss(32)
zp, wz = zp * kF, wz * kF
mu, wmu = np.polynomial.legendre.leggauss(24)
uu, wu = half_line(40)


def gas_wc(q, w, mass=1.0):
    """W_c(q, i w) with the polarizability integrated over the Fermi sphere."""
    q, w = np.broadcast_arrays(q, w)
    gap = (q[..., None] ** 2 / 2 + q[..., None] * zp) / mass
    chi = -((kF**2 - zp**2) * wz * 2 * gap
            / (gap**2 + w[..., None] ** 2)).sum(-1) / (4 * pi**2)
    v = 4 * pi / q**2
    y = -v * chi
    return -v * y / (1 + y)


def gas_hole(q, a, mass=1.0):
    """Dynamic and static Coulomb-hole terms at transfer q, energy a."""
    x = (q**2 / 2)[..., None]
    w = x * uu
    kernel = a[..., None] / (a[..., None] ** 2 + w**2)
    dyn = (wu * x * kernel * gas_wc(q[..., None], w, mass)).sum(-1) / pi
    return dyn, 0.5 * gas_wc(q, np.zeros_like(q), mass)


def fixed_transfer(q, k, mass=1.0):
    qq = np.full_like(mu, q)
    d, s = gas_hole(qq, q**2 / 2 - q * k * mu, mass)
    return (wmu * d).sum() / (wmu * s).sum()


def energy_shell(P, k):
    """Average over directions of an empty state with momentum P."""
    P = np.atleast_1d(P)[:, None]
    q = np.sqrt(P**2 + k**2 - 2 * P * k * mu)
    d, s = gas_hole(q, (P**2 - k**2) / 2 + 0 * q)
    return (wmu * d).sum(1) / 2, (wmu * s).sum(1) / 2


def gas_tail(P0, k):
    s, w = np.polynomial.legendre.leggauss(24)
    s, w = (s + 1) / 2, w / 2
    P = P0 / s
    d, st = energy_shell(P, k)
    measure = w * P0 / s**2 * P**2 / (2 * pi**2)
    return (measure * d).sum(), (measure * st).sum()


big = 30 * kF
X = big**2 / 2
tn_F = kF**2 / 2
print(f"lattice constant {lattice_A:.2f} angstrom (rough)")
print(f"valence plasma energy {wp*HA:.2f} eV")
print(f"gas: kinetic energy per electron {t_gas*HA:.2f} eV")
print("gas, k=0: q/kF, pole/recoil energy, pole fraction, RPA fraction")
for r in (4, 8, 16, 30):
    q = r * kF
    x = q**2 / 2
    loss = -gas_wc(np.array(q), np.array(0.0)) * q**2 / (4 * pi)
    pole = wp / np.sqrt(loss)
    f_pole, f_rpa = pole / (pole + x), fixed_transfer(q, 0.0)
    print(f"  {r:3d} {pole/x:.4f} {f_pole:.4f} {f_rpa:.4f}")
assert abs(pole / x - 1) < 2e-3
assert abs(f_pole - 0.5) < 1e-3 and abs(f_rpa - 0.5) < 1e-3

for mass in (0.5, 2.0):
    f = fixed_transfer(big, 0.0, mass)
    print(f"gas: screening mass {mass:.1f}: fraction {f:.4f}")
    assert abs(f - 1 / (1 + mass)) < 5e-3

c_q = (1 - 2 * fixed_transfer(big, kF)) * X
d, s = energy_shell(big, kF)
c_e = (1 - 2 * d[0] / s[0]) * X
print(f"gas, k=kF: fixed-transfer coefficient {c_q*HA:.3f} eV,"
      f" formula {(t_gas-tn_F/3)*HA:.3f} eV")
print(f"gas, k=kF: fixed-energy coefficient {c_e*HA:.3f} eV,"
      f" formula {(t_gas+4*tn_F/3)*HA:.3f} eV")
assert abs(c_q / (t_gas - tn_F / 3) - 1) < 0.05
assert abs(c_e / (t_gas + 4 * tn_F / 3) - 1) < 0.05

for k in (0.0, kF):
    d, s = gas_tail(big, k)
    c = (1 - 2 * d / s) * X
    assert abs(c / (0.6 * (t_gas + 4 * (k**2 / 2) / 3)) - 1) < 0.05
d2, s2 = gas_tail(big, 0.0)
d1, s1 = gas_tail(big / 2, 0.0)
N_big = volume * big**3 / (6 * pi**2)
law = -8 * n_el / (9 * pi**2)
slope = np.log((d2 - s2 / 2) / (d1 - s1 / 2)) / np.log(8)
print(f"gas: N x static tail {s2*N_big*HA:.3f} eV, law {law*HA:.3f} eV")
print(f"gas: N x true tail {d2*N_big*HA:.3f} eV")
print(f"gas: residual exponent in N {slope:.3f}")
assert abs(s2 * N_big / law - 1) < 0.01
assert abs(slope + 5 / 3) < 0.02

# ---------------- Part 2: silicon ----------------
form_ry = {3: -0.21, 8: 0.04, 11: 0.08}   # rough typical form factors
unit = 0.5 * (2 * pi / alat) ** 2        # kinetic energy of (2 pi/a)
eps_cut, wave_cut, state_cut = 26.0, 64.0, 36.0
r = np.arange(-11, 12)
lat = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
par = lat % 2
lat = lat[(par[:, 0] == par[:, 1]) & (par[:, 1] == par[:, 2])]
SIZE = 32


def sphere(k, cut):
    return lat[((lat + k) ** 2).sum(1) <= cut + 1e-9]


def bands(k, cut):
    g = sphere(k, cut)
    diff = g[:, None] - g[None]
    n2 = (diff**2).sum(-1)
    pot = np.zeros(n2.shape)
    for shell, value in form_ry.items():
        pot[n2 == shell] = value / 2
    ham = pot * np.cos(pi / 4 * diff.sum(-1))
    ham[np.diag_indices(len(g))] += unit * ((g + k) ** 2).sum(1)
    e, c = np.linalg.eigh(ham)
    return g, e, c


def put_on_grid(g, c):
    grid = np.zeros((SIZE,) * 3)
    grid[tuple((g % SIZE).T)] = c
    return grid


recip = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
kmesh = [np.array([i, j, l]) @ recip / 2
         for i in (0, 1) for j in (0, 1) for l in (0, 1)]
initial, kin = [], []
for k in kmesh:
    g, e, c = bands(k, state_cut)
    initial.append((e[:8], [put_on_grid(g, c[:, n]) for n in range(8)]))
    kin_n = (unit * ((g + k) ** 2).sum(1)[:, None] * c[:, :8] ** 2).sum(0)
    kin.append(kin_n)
e0, grids0 = initial[0]
groups = {"valence": (1, 2, 3),
          "conduction": (4, 5, 6) if e0[6] - e0[4] < 1e-6 else (5, 6, 7)}
for members in groups.values():
    assert np.ptp(e0[list(members)]) < 1e-6
t_val = np.mean([x[:4] for x in kin])
t_state = {name: np.mean(kin[0][list(m)]) for name, m in groups.items()}
gap0 = e0[groups["conduction"][0]] - e0[3]

freq, fw = half_line(14)
freq, fw = 2 * freq, 2 * fw
for a in (0.4, 2.0, 8.0):
    for ws in (0.6, 3.0, 9.0):
        val = (fw * a / (a**2 + freq**2) * 2 * ws
               / (ws**2 + freq**2)).sum() / pi
        assert abs(val * (a + ws) - 1) < 1e-4


def hole(M, a, W0, Ws):
    """Dynamic and static terms of every band at one q point."""
    stat = 0.5 * ((M @ W0) * M).sum(1) / volume
    dyn = np.zeros(len(a))
    for w, weight, W in zip(freq, fw, Ws):
        dyn += weight / pi * a / (a**2 + w**2) * ((M @ W) * M).sum(1)
    return dyn / volume, stat


Ns = (16, 24, 40, 60)
N_ref, low_cut = 40, 18.0
zero = lambda: np.zeros(len(Ns))
dyn_tail = {name: zero() for name in groups}
stat_part = {name: zero() for name in groups}
closure = {name: 0.0 for name in groups}
explicit = {name: 0.0 for name in groups}
short_chi = {name: 0.0 for name in groups}
low = {name: np.zeros(2) for name in groups}
per_q = []
fsum_error = 0.0
pole_rows = []
qset = [(np.array([0.25, 0.25, 0.25]), 0.25),
        (np.array([-0.25, -0.25, 0.75]), 0.75)]
for q, wq in qset:
    G = sphere(q, eps_cut)
    Q2 = ((G + q) ** 2).sum(1)
    root_v = np.sqrt(4 * pi / (2 * unit * Q2))
    rows, gaps, index = [], [], []
    for ik, k in enumerate(kmesh):
        gf, ef, cf = bands(k + q, wave_cut)
        D = (gf[:, None] - G[None]) % SIZE
        D = (D[..., 0], D[..., 1], D[..., 2])
        ei, grids = initial[ik]
        for v in range(4):
            M = cf[:, 4:].T @ grids[v][D]
            rows.append(M * root_v)
            gaps.append(ef[4:] - ei[v])
            index.append(np.arange(4, len(ef)))
        if ik == 0:
            e_final = ef
            M_state = {n: cf.T @ grids[n][D] for n in range(1, 8)}
    Y, gaps, index = np.vstack(rows), np.hstack(gaps), np.hstack(index)
    assert gaps.min() > 0

    def interaction(w, top=None):
        weight = 2 * gaps / (gaps**2 + w**2)
        if top is not None:
            weight = weight * (index < top)
        chi = -2 / (volume * len(kmesh)) * (Y.T @ (Y * weight[:, None]))
        one = np.eye(len(G))
        return root_v[:, None] * (np.linalg.inv(one - chi) - one) * root_v

    W0 = interaction(0.0)
    W_short = interaction(0.0, N_ref)
    Ws = [interaction(w) for w in freq]
    if wq == 0.25:
        pole = wp / np.sqrt(-np.diag(W0) / root_v**2)
        for target in (4, 10, 20):
            i = np.argmin(abs(Q2 - target))
            pole_rows.append((unit * Q2[i], pole[i]))
    DG = (G[:, None] - G[None]) % SIZE
    DG = (DG[..., 0], DG[..., 1], DG[..., 2])
    mask = Q2 <= low_cut
    for name, members in groups.items():
        recoil = 0.0
        q_tail = 0.0
        for n in members:
            f = wq / 3
            M, a = M_state[n], e_final - e0[n]
            assert a[Ns[0]:].min() > 0
            dyn, stat = hole(M, a, W0, Ws)
            dyn_tail[name] += f * np.array([dyn[N:].sum() for N in Ns])
            stat_part[name] += f * np.array([stat[:N].sum() for N in Ns])
            explicit[name] += f * stat.sum()
            psi = np.fft.ifftn(grids0[n]) * SIZE**3
            rho = np.fft.fftn(abs(psi) ** 2).real / SIZE**3
            closure[name] += f * 0.5 * (rho[DG] * W0).sum() / volume
            short_chi[name] += f * 0.5 * (rho[DG] * W_short).sum() / volume
            dl, sl = hole(M * mask, a, W0, Ws)
            low[name] += f * np.array([dl[N_ref:].sum(), sl[N_ref:].sum()])
            recoil = recoil + (M**2 * a[:, None]).sum(0) / 3
            q_tail += dyn[N_ref:].sum() / 3
        if name == "valence":
            per_q.append(q_tail)
            inner = Q2 <= 10
            err = abs(recoil / (unit * Q2) - 1)[inner].max()
            fsum_error = max(fsum_error, err)

print("silicon form factors V3,V8,V11 (rough): "
      + ", ".join(f"{v*pc['Rydberg constant times hc in eV'][0]:.3f}"
                  for v in form_ry.values()) + " eV")
print(f"cutoffs: dielectric {eps_cut*unit*HA:.1f} eV,"
      f" empty-state basis {wave_cut*unit*HA:.1f} eV")
print(f"direct gap at Gamma, pseudopotential {gap0*HA:.3f} eV")
print(f"kinetic energy: valence mean {t_val*HA:.2f} eV,"
      f" valence top {t_state['valence']*HA:.2f} eV,"
      f" conduction {t_state['conduction']*HA:.2f} eV")
print(f"mean empty-state energy vs recoil: max rel. error {fsum_error:.1e}")
assert fsum_error < 5e-3
print("silicon: recoil energy (eV), pole energy (eV), ratio")
for x, p in pole_rows:
    print(f"  {x*HA:7.2f} {p*HA:7.2f} {p/x:.3f}")
assert abs(pole_rows[-1][1] / pole_rows[-1][0] - 1) < 0.15

remainder = {}
for name in groups:
    leak = closure[name] - explicit[name]
    print(f"{name}: static Coulomb hole {closure[name]*HA:.3f} eV,"
          f" basis leak {leak*HA:.4f} eV")
    assert abs(leak / closure[name]) < 5e-3
    remainder[name] = closure[name] - stat_part[name]
for name in groups:
    print(f"{name}: N, missing (eV), half remainder (eV),"
          " fraction, gas estimate")
    for i, N in enumerate(Ns):
        T, S = dyn_tail[name][i], remainder[name][i]
        XN = 0.5 * (6 * pi**2 * N / volume) ** (2 / 3)
        est = 0.5 * (1 - 0.6 * (t_val + 4 * t_state[name] / 3) / XN)
        print(f"  {N:3d} {T*HA:8.4f} {S/2*HA:8.4f} {T/S:.3f} {est:.3f}")
        assert abs(T - S / 2) < min(abs(T), abs(T - S))
print("direct-gap error at this dielectric cutoff (eV): N, truncated, with half remainder")
for i, N in enumerate(Ns):
    miss = dyn_tail["conduction"][i] - dyn_tail["valence"][i]
    add = (remainder["conduction"][i] - remainder["valence"][i]) / 2
    print(f"  {N:3d} {-miss*HA:8.4f} {(add-miss)*HA:8.4f}")

Qc = np.sqrt(2 * unit * eps_cut)
Nc = volume * Qc**3 / (6 * pi**2)
print(f"tail past dielectric cutoff, gas law (low for Si): {law/2/Nc*HA:.4f} eV")
print(f"fraction at N={N_ref}, dielectric cutoff {low_cut*unit*HA:.1f} eV:"
      f" {low['valence'][0]/low['valence'][1]:.3f} (valence)")
shift = {n: short_chi[n] - closure[n] for n in groups}
print(f"polarizability cut at {N_ref} bands: static hole shifts"
      f" {shift['valence']*HA:.4f} eV (valence),"
      f" {shift['conduction']*HA:.4f} eV (conduction)")
print(f"valence tail at N={N_ref} from each q point alone:"
      f" {per_q[0]*HA:.4f}, {per_q[1]*HA:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
lattice constant 5.43 angstrom (rough)
valence plasma energy 16.60 eV
gas: kinetic energy per electron 7.48 eV
gas, k=0: q/kF, pole/recoil energy, pole fraction, RPA fraction
    4 0.9766 0.4941 0.4804
    8 0.9939 0.4985 0.4953
   16 0.9984 0.4996 0.4988
   30 0.9996 0.4999 0.4997
gas: screening mass 0.5: fraction 0.6663
gas: screening mass 2.0: fraction 0.3331
gas, k=kF: fixed-transfer coefficient 3.325 eV, formula 3.324 eV
gas, k=kF: fixed-energy coefficient 24.129 eV, formula 24.100 eV
gas: N x static tail -19.616 eV, law -19.606 eV
gas: N x true tail -9.804 eV
gas: residual exponent in N -1.668
silicon form factors V3,V8,V11 (rough): -2.857, 0.544, 1.088 eV
cutoffs: dielectric 132.6 eV, empty-state basis 326.5 eV
direct gap at Gamma, pseudopotential 3.424 eV
kinetic energy: valence mean 10.56 eV, valence top 17.43 eV, conduction 16.12 eV
mean empty-state energy vs recoil: max rel. error 8.2e-06
silicon: recoil energy (eV), pole energy (eV), ratio
    18.81   28.89 1.536
    51.97   48.19 0.927
   102.98   97.09 0.943
valence: static Coulomb hole -9.099 eV, basis leak -0.0001 eV
conduction: static Coulomb hole -7.921 eV, basis leak -0.0001 eV
valence: N, missing (eV), half remainder (eV), fraction, gas estimate
   16  -1.1135  -1.4076 0.396 0.177
   24  -0.7478  -1.0257 0.365 0.254
   40  -0.3932  -0.5890 0.334 0.325
   60  -0.2195  -0.3430 0.320 0.366
conduction: N, missing (eV), half remainder (eV), fraction, gas estimate
   16  -1.0332  -1.2691 0.407 0.194
   24  -0.6558  -0.8882 0.369 0.266
   40  -0.3471  -0.5112 0.340 0.334
   60  -0.1919  -0.2917 0.329 0.373
direct-gap error at this dielectric cutoff (eV): N, truncated, with half remainder
   16  -0.0803   0.0581
   24  -0.0920   0.0455
   40  -0.0461   0.0317
   60  -0.0276   0.0238
tail past dielectric cutoff, gas law (low for Si): -0.0706 eV
fraction at N=40, dielectric cutoff 91.8 eV: 0.315 (valence)
polarizability cut at 40 bands: static hole shifts 0.4599 eV (valence), 0.3953 eV (conduction)
valence tail at N=40 from each q point alone: -0.4003, -0.3908 eV
done: every assertion held
```
